# Partial-wave coefficient of direct RPA for helium-like ions

## Problem

A two-electron ion has nuclear charge $Z$ and a doubly occupied 1s orbital. Take the bare-nucleus hydrogenic Hamiltonian as reference, so that no mean field enters the orbitals or their energies. Let $E_l$ be the part of the direct random-phase (dRPA) correlation energy in which both virtual orbitals have angular momentum $l\ge 1$, summed over $m$. Let $Z\to\infty$ at fixed $l$, and then let $l$ grow.

(a) Find the power of $\lambda=l+\tfrac12$ with which $E_l$ falls, and its coefficient. (b) Compare it with Schwartz's coefficient, which belongs to the full second-order energy, exchange included. (c) Find the first correction in $1/\lambda$ and the error of a basis that stops at $l=L$. (d) Check the results by radial numerics.

The algebra is in atomic units, numerical energies are in eV and lengths in angstrom.

**Conventions.** Put $\mathbf r\to\mathbf r/Z$. The Hamiltonian becomes $Z^2[h(1)+h(2)+Z^{-1}/r_{12}]$, with $h=-\tfrac12\nabla^2-1/r$. The scaled 1s energy is $-\tfrac12$ and its radial function is $P(r)=2re^{-r}$. For a virtual orbital $a$ with radial function $u_a$, let $\Delta_a$ be its energy above 1s, in scaled units. Sums over $a$ include the continuum.

## First estimate by scaling

Gaps scale as $Z^2$ and Coulomb integrals as $Z$. A second-order energy, (integral)$^2$/gap, is therefore independent of $Z$, and each further Coulomb interaction costs a factor $1/Z$. The limit $Z\to\infty$ leaves second order alone.

For the dependence on $l$, write $1/r_{12}=\sum_l v_l P_l(\cos\theta_{12})$ with $v_l=r_<^l/r_>^{l+1}$, and introduce

$$r_1=\rho e^{t/2},\qquad r_2=\rho e^{-t/2}.$$

Then $v_l=(r_1r_2)^{-1/2}(r_</r_>)^{l+1/2}=\rho^{-1}e^{-\lambda|t|}$. High multipoles act only when the two radii agree to a relative distance of about $1/\lambda$. Since $dr_1dr_2=r_1r_2\,d\ln r_1\,d\ln r_2$ and the change from $(\ln r_1,\ln r_2)$ to $(\ln\rho,t)$ has unit Jacobian, $dr_1dr_2=\rho\,d\rho\,dt$.

As a rough gap take the centrifugal energy of two electrons at radius $\rho$, namely $2\times\lambda^2/(2\rho^2)=\lambda^2/\rho^2$. The angular average of $P_l^2$ is $1/(2l+1)=1/(2\lambda)$. One spatial pair then contributes

$$-\frac1{2\lambda}\int\!\rho\,d\rho\,dt\;P^4\,\frac{e^{-2\lambda|t|}}{\rho^2}\,\frac{\rho^2}{\lambda^2}
=-\frac{1}{2\lambda^4}\int_0^\infty\!\rho P^4d\rho ,$$

because $\int e^{-2\lambda|t|}dt=1/\lambda$. The remaining integral is

$$M=\int_0^\infty\rho P^4d\rho=16\int_0^\infty\rho^5e^{-4\rho}d\rho=\frac{16\cdot5!}{4^6}=\frac{15}{32}.$$

Direct RPA lets each of two spins interact with each of two spins, with a prefactor $\tfrac12$, so it counts this contribution $\tfrac12\times4=2$ times. The estimate is $E_l\approx-\tfrac{15}{32}\lambda^{-4}$. The power should be right, but the coefficient is uncertain because the radial kinetic energy was left out of the gap.

## Solution

**From dRPA to second order.** The 1s orbital is spherical, so the product of 1s with a virtual orbital of angular momentum $l$ couples only to multipole $l$. For real harmonics the integral for one $m$ is

$$K_{ab}=(1s\,a|1s\,b)=\frac{4\pi}{2l+1}\Big(\frac1{\sqrt{4\pi}}\Big)^2R_{ab}=\frac{R_{ab}}{2l+1},\qquad
R_{ab}=\iint P u_a\,v_l\,P u_b\,dr_1dr_2 .$$

The dRPA energy is $\int_0^\infty\frac{d\omega}{2\pi}\mathrm{Tr}[\ln(1-\chi_0v)+\chi_0v]$, where $\chi_0$ is the non-interacting response at imaginary frequency and $v$ the Coulomb interaction. Each excitation enters $-\chi_0$ with weight $2\Delta_a/(\Delta_a^2+\omega^2)$ per spin. With two spins and scaled quantities,

$$E_l=Z^2(2l+1)\int_0^\infty\frac{d\omega}{2\pi}\,\mathrm{Tr}[\ln(1+X)-X],\qquad
X_{ab}=\frac{4}{Z}\,\frac{\Delta_a}{\Delta_a^2+\omega^2}\,K_{ab}.$$

For large $Z$, $\ln(1+X)-X=-\tfrac12X^2+O(Z^{-3})$. Using $\int_0^\infty d\omega\,[(\Delta_a^2+\omega^2)(\Delta_b^2+\omega^2)]^{-1}=\pi/[2\Delta_a\Delta_b(\Delta_a+\Delta_b)]$, the numerical factor is $\frac1{2\pi}\cdot\frac12\cdot16\cdot\frac\pi2=2$, and

$$E_l\to-2(2l+1)\sum_{ab}\frac{K_{ab}^2}{\Delta_a+\Delta_b}.$$

**The factor two.** The full closed-shell second-order energy has the numerator $K_{ab}(2K_{ab}-K_{ba})$. Both electrons leave the same spatial orbital, so $K_{ba}=K_{ab}$ and the numerator is $K_{ab}^2$. Single excitations from 1s reach only $l=0$ and do not contribute here. Hence, for every $l\ge1$ in this limit,

$$E_l=2E_l^{\rm full}.$$

Of the four spin combinations in the ring term, the two with equal spins describe an electron correlating with itself. Exchange removes them.

**Pair equation.** Define $u(r_1,r_2)=-\sum_{ab}R_{ab}u_a(r_1)u_b(r_2)/(\Delta_a+\Delta_b)$. The radial Hamiltonian $h_l=-\tfrac12\partial_r^2+l(l+1)/(2r^2)-1/r$ has eigenvalues $\Delta_a-\tfrac12$, so by completeness

$$[h_l(1)+h_l(2)+1]\,u=-v_lP(r_1)P(r_2),\qquad
E_l^{\rm full}=\frac{1}{2\lambda}\iint P(r_1)P(r_2)\,v_l\,u\,dr_1dr_2 .$$

Let $D=r\partial_r$ and $u=\sqrt{r_1r_2}\,w=\rho w$. Since $r^2\partial_r^2=D^2-D$ and $D(\sqrt r\,w)=\sqrt r\,(D+\tfrac12)w$,

$$r^2\partial_r^2(\sqrt r\,w)=\sqrt r\,\big[(D+\tfrac12)^2-(D+\tfrac12)\big]w=\sqrt r\,(D^2-\tfrac14)w .$$

With $l(l+1)=\lambda^2-\tfrac14$ the quarters cancel. The kinetic and centrifugal terms of each electron combine to $(\lambda^2-D_i^2)/(2r_i^2)$. Dividing the equation by $\rho$ and multiplying by $\rho^2$ gives

$$\Big[\tfrac12e^{-t}(\lambda^2-D_1^2)+\tfrac12e^{t}(\lambda^2-D_2^2)+\rho^2-2\rho\cosh\tfrac t2\Big]w=-F,$$

$$F=P(r_1)P(r_2)e^{-\lambda|t|}=4\rho^2e^{-2\rho\cosh(t/2)}e^{-\lambda|t|}.$$

Here $D_{1,2}=\tfrac12\partial_x\pm\partial_t$ with $x=\ln\rho$.

**Leading order.** Put $s=\lambda t$, so that $\partial_t=\lambda\partial_s$. At fixed $s$ the leading operator is $\lambda^2L_0$ with $L_0=1-\partial_s^2$, and $F_0=A\,e^{-|s|}$ with $A=4\rho^2e^{-2\rho}=P(\rho)^2$. Thus $w=-\lambda^{-2}g_0$, $g_0=A\,\eta(s)$, where

$$\eta-\eta''=e^{-|s|},\qquad \eta=\tfrac12(1+|s|)e^{-|s|}.$$

To check, $\eta'=-\tfrac12s\,e^{-|s|}$ is continuous at $s=0$, and $\eta''=-\tfrac12(1-|s|)e^{-|s|}$. Any added homogeneous solution would either grow or have a kink at $s=0$.

The energy in the new variables is $E_l^{\rm full}=\frac1{2\lambda^2}\int\rho\,d\rho\,ds\,F\,w$. Since

$$\int_{-\infty}^{\infty}e^{-|s|}\eta\,ds=\int_0^\infty(1+s)e^{-2s}ds=\tfrac12+\tfrac14=\tfrac34,$$

the leading energies are

$$E_l^{\rm full}=-\frac{1}{2\lambda^4}\cdot\frac34\,M=-\frac38\cdot\frac{15}{32}\,\lambda^{-4}=-\frac{45}{256}\,\lambda^{-4},\qquad
E_l=-\frac{45}{128}\,\lambda^{-4}.$$

The first is Schwartz's coefficient; the direct RPA coefficient is twice as large.

**First correction.** Changing the sign of $\lambda$ at fixed $s$ changes the signs of $t$ and $\partial_t$, which merely exchanges the two electron terms. The formal expansion therefore contains relative corrections in even powers of $1/\lambda$. Expanding the bracket to relative order $\lambda^{-2}$ gives $\lambda^2(L_0+L_2/\lambda^2)$, with

$$L_2=\tfrac12s^2(1-\partial_s^2)+s\,\partial_s\partial_x-\tfrac14\partial_x^2+\rho^2-2\rho .$$

The first term comes from $\cosh t$, the second from $\sinh t$ times the cross term of $D_i^2$. In the source, $2\rho\cosh(t/2)\simeq2\rho+\rho t^2/4$, hence $F_2=-\tfrac14\rho s^2F_0$.

Write $w=-\lambda^{-2}(g_0+\lambda^{-2}g_2)$, so that $L_0g_2=F_2-L_2g_0$. Let $\langle\cdot\rangle$ denote $\int\rho\,d\rho\,ds$. Because $L_0$ is symmetric in $s$, $\langle F_0g_2\rangle=\langle g_0L_0g_2\rangle=\langle g_0F_2\rangle-\langle g_0L_2g_0\rangle$. The relative correction is $c/\lambda^2$ with

$$c=\frac{2\langle F_2g_0\rangle-\langle g_0L_2g_0\rangle}{\langle F_0g_0\rangle},\qquad \langle F_0g_0\rangle=\tfrac34M .$$

With weight $\rho A^2\propto\rho^5e^{-4\rho}$ the mean values are $\bar\rho=\tfrac64=\tfrac32$ and $\overline{\rho^2}=\tfrac{6\cdot7}{16}=\tfrac{21}8$. The $s$ integrals needed are $\int s^2e^{-|s|}\eta\,ds=\tfrac58$ and $\int\eta^2ds=\tfrac58$. In units of $M$:

- Source: $\langle F_2g_0\rangle=-\tfrac14\cdot\tfrac32\cdot\tfrac58=-\tfrac{15}{64}$.
- Term $\tfrac12s^2(1-\partial_s^2)$: $\tfrac12\cdot\tfrac58=\tfrac5{16}$.
- Term $s\,\partial_s\partial_x$: $\int\eta s\eta'ds=-\tfrac12\int\eta^2ds=-\tfrac5{16}$, and $\int\rho A\,(\rho A')d\rho=\tfrac12\int\rho^2(A^2)'d\rho=-M$. The product is $+\tfrac5{16}$.
- Term $-\tfrac14\partial_x^2$: $\rho A'=(2-2\rho)A$, so $\partial_x^2A=(4-10\rho+4\rho^2)A$, with mean $4-15+\tfrac{21}2=-\tfrac12$. The result is $-\tfrac14\cdot\tfrac58\cdot(-\tfrac12)=\tfrac5{64}$.
- Term $\rho^2-2\rho$: $\tfrac58(\tfrac{21}8-3)=-\tfrac{15}{64}$.

The last four add to $\tfrac{30}{64}$, so $c=\tfrac43\big(-\tfrac{30}{64}-\tfrac{30}{64}\big)=-\tfrac54$, and

$$E_l=-\frac{45}{128}\lambda^{-4}\Big[1-\frac{5}{4\lambda^2}+O(\lambda^{-4})\Big].$$

**Truncated basis.** Put $N=L+1$. The values $\lambda=N+\tfrac12,N+\tfrac32,\dots$ are midpoints of unit intervals starting at $N$. The midpoint rule with its first correction gives $\sum\lambda^{-4}\simeq\frac1{3N^3}-\frac1{6N^5}$, and $\sum\lambda^{-6}\simeq\frac1{5N^5}$. Therefore

$$\sum_{l>L}E_l\simeq-\frac{45}{128}\Big[\frac1{3N^3}-\frac1{6N^5}-\frac54\cdot\frac1{5N^5}\Big]=-\frac{15}{128\,N^3}\Big[1-\frac5{4N^2}\Big].$$

## Comparison

**Estimate and solution.** Scaling gave the correct power and the coefficient $-\tfrac{15}{32}$, which is $\tfrac43$ of the result $-\tfrac{45}{128}$. In eV the derived coefficient is $-9.5665$, and the estimate is $-9.5665\times\tfrac43=-12.755$. The difference is the radial kinetic energy: solving for $\eta$ replaces $\int e^{-2|s|}ds=1$ by $\tfrac34$, as if the gap were $\tfrac43\lambda^2/\rho^2$.

**Radial numerics.** The sum over states can be evaluated without any large-$l$ expansion. With $u=\sqrt r\,B(\ln r)$ and $B$ vanishing at both ends of the box, the matrices between basis functions are

$$S=\int r^2BB'\,dx,\qquad H=\tfrac12\int(\dot B\dot B'+\lambda^2BB')\,dx-\int rBB'\,dx,$$

$$R=\iint rP(r)B(x)\,e^{-\lambda|x-x'|}\,r'P(r')B'(x')\,dx\,dx'.$$

Here $x=\ln r$, the dot is $d/dx$, and $B'$ is a second basis function. With 263 B-splines for each $l$, and scaled radii from 0.00529 to 15.875 angstrom, this gives $E_l$ for $l=1$ to 12. A cubic fit of $\lambda^4E_l$ in $\lambda^{-2}$ over $l=4$ to 12 yields $-9.5661$ eV ($-0.35155$ hartree), within 0.005 percent of the derived value. The fitted relative correction is $-1.243$, against $-1.25$. The last digits of both fitted numbers are not converged. Removing the residual radial-mesh error shifts them to about $-9.5663$ eV and $-1.245$. Changing the range of $l$ or the degree of the fit moves the coefficient by up to 0.002 eV and the correction between $-1.22$ and $-1.25$.

The coefficient is not the energy of a low partial wave. At $l=1$, $\lambda^4E_l$ is $-7.30$ eV. The leading law exceeds this in magnitude by 31 percent, while the two-term law gives $-9.5665(1-1.25/2.25)=-4.25$ eV, which is 42 percent too small. At $l=4$ the two-term value is $-8.98$ eV against the numerical $-9.06$ eV, a difference of 1 percent. The expansion is useful from about there upward.

**Basis error.** For $L=3$ the leading law gives $-9.5665/(3\cdot4^3)=-0.0498$ eV. The correction multiplies this by $1-5/64=0.922$ and gives $-0.0459$ eV. The numerical tail is $-0.0465$ eV; it sums the computed waves up to $l=12$ and continues them with the fit. Relative to it, the leading law is 7 percent too large in magnitude and the corrected law 1 percent too small. The full second-order energy has half this tail, so an extrapolation using Schwartz's coefficient would recover only half of the missing dRPA energy at leading order.

**Finite charge.** At $Z=10$ the higher rings reduce $|E_1|$ by 2.49 percent, at $Z=100$ by 0.257 percent and at $Z=1000$ by 0.0257 percent, as the $1/Z$ counting requires. For $l=8$ at $Z=10$ the reduction is 0.0044 percent. These runs keep the bare-nucleus reference; a real ion with self-consistent orbitals has a different $P$ and different gaps at finite $Z$. With Hartree-Fock orbitals $M$ falls from 0.469 to 0.464 at $Z=10$ and to 0.442 at $Z=2$. At $Z=10$ the dRPA value of $E_1$ is $-1.32$ eV instead of $-1.41$ eV.

The energy coefficient does not depend on $Z$ in the limit, but the region that produces it shrinks. With weight $\rho P^4$ the mean scaled radius is $\tfrac32$ bohr, which for $Z=10$ is 0.0794 angstrom with the bare-nucleus orbital (0.082 angstrom with the Hartree-Fock orbital). Radial basis functions must resolve this region, and within it relative distances of order $1/\lambda$, before the $\lambda^{-4}$ law can be seen. The numerical output below lists the individual partial waves.

## Table of computed values

```
Radial moment int rho P^4 d rho (atomic units): 15/32
Derived full second-order coefficient (hartree): -45/256
Derived dRPA coefficient (hartree): -45/128
Derived dRPA coefficient: -9.5665 eV
Derived full second-order coefficient: -4.7833 eV
Fitted dRPA coefficient: -9.5661 eV
Fitted dRPA coefficient, converted: -0.351549 hartree
Derived relative correction (times lam^-2): -5/4
Fitted relative correction: -1.2431
Scaled box Z*r: 0.00529 to 15.875 angstrom
Spline functions per l: 263, step in ln r: 0.0308
Relative change at l=12 on coarser mesh (170 panels): 7.4e-05
l, dRPA E_l (eV), full second-order E_l (eV), lam^4 E_l dRPA (eV)
   1  -1.441930  -0.720965  -7.2998
   2  -0.212583  -0.106291  -8.3040
   3  -0.058653  -0.029326  -8.8016
   4  -0.022101  -0.011050  -9.0628
   6  -0.005213  -0.002607  -9.3057
   8  -0.001802  -0.000901  -9.4090
  10  -0.000778  -0.000389  -9.4615
  12  -0.000389  -0.000194  -9.4916
Local exponent of E_l between l=11 and 12: -3.9834
Spin-orbital ratio, ring only / with exchange: 2.000000
Loss of |E_1| by higher rings at Z=10: 2.4872 percent
Loss of |E_1| by higher rings at Z=100: 0.2566 percent
Loss of |E_1| by higher rings at Z=1000: 0.0257 percent
Loss of |E_8| by higher rings at Z=10: 0.00440 percent
Pair function, worst deviation from leading form, l=4: 17.27 percent
Pair function, worst deviation from leading form, l=12: 2.56 percent
dRPA energy missing beyond L=3, numerical: -0.04645 eV
dRPA energy missing beyond L=3, leading law: -0.04983 eV
dRPA energy missing beyond L=3, corrected law: -0.04593 eV
Mean radius of high-l correlation at Z=10: 0.07938 angstrom
```
